Is crystalline density a neutral choice for an amorphous oxide?

The manuscript under review models an amorphous gate oxide by melting and quenching a periodic cell whose volume is held at that of the crystal. Its defence of this choice runs as follows. Volume and pressure are alternative control variables, and ensembles that fix one or the other give the same averages. Every atom is relaxed until its force vanishes. The band edges of the resulting cells therefore show the effect of disorder alone. Does this argument hold, and if not, what does the fixed density do to the glass?

**What ensemble equivalence requires**

For a large system in equilibrium, away from phase coexistence, fixing the volume at V and fixing the pressure at P give the same intensive averages if P and V are matched by P = −∂F/∂V, where F is the free energy. The manuscript uses the equivalence without the matching. It takes V from the crystal, while the material it wishes to describe is at nearly zero pressure. Nothing in the theorem says that the glass at the crystal's volume has zero pressure. A quenched glass is also out of equilibrium, so its volume at a given pressure may depend on its preparation.

Nor do vanishing atomic forces settle the matter. Let s denote the atomic positions in units of the cell edge L, and let E_min(V) be the energy minimized over s at fixed V. While the minimum moves smoothly with V,

dE_min/dV = ∂E/∂V + Σ (∂E/∂s)(ds/dV) = ∂E/∂V,

because each ∂E/∂s is zero at the minimum. The static pressure, counted positive in compression, is

P = −dE_min/dV.

Relaxing the atoms removes the second term of the derivative and leaves the first. A cell can have no force on any atom and still push on its walls.

**A model in which the pressure can be followed**

Take an oxide MO₂ with ionic charges +qe on M and −qe/2 on O. In Gaussian units the ions interact by Coulomb's law and by a repulsion ε(σ/r)ⁿ, which acts between M and O and between O and O. All distances in a cubic cell are proportional to L, so

E = U_C + U_R, U_C = e²a(s)/L, U_R = b(s)/Lⁿ.

Here a and b depend on the arrangement alone, and a is negative for a bound oxide. Differentiating at fixed s gives

dE/dL = −(U_C + nU_R)/L.

Since V = L³, dV = 3L² dL, and therefore

P = −(dE/dL)/(3L²) = (U_C + nU_R)/(3V).

The Coulomb energy pulls the cell inward and the repulsion pushes it outward. They balance when nU_R = |U_C|, that is, when

Lⁿ⁻¹ = nb/(e²|a|).

A glass and a crystal have different a and b, so in general they balance at different volumes.

The parameters are round numbers roughly in the regime of hafnia: q = 2.4, n = 9, ε = 1 eV, and repulsion lengths of 2.05 Å for M–O and 2.10 Å for O–O. The reference crystal is cubic fluorite relaxed with the same forces. It has a lattice constant of 5.10 Å and a volume of 33.23 Å³ per MO₂.

Glasses of 72 atoms were started from random positions, held at 4000 K for 0.5 ps and cooled to 300 K in 1.1 ps, then relaxed to a static minimum. At fluorite density this hot stage is short: over its last 0.4 ps the metal ions move about 1 Å and roughly 70% of the M–O bonds survive, so the "melt" is not an equilibrated liquid. Every atom was given a mass of 16 u in the dynamics; this sets the time scale of the sampling but does not enter the static energies. Interactions, atom number, temperature schedule and cubic cell shape were the same throughout; the treatment of the volume differed. Four cells were quenched at the fluorite volume. These same four were then released, with the volume free to relax. Four others were melted and quenched under a barostat set to zero pressure. This barostat is weakly coupled and lags: the pressure is still about 3 to 4 GPa late in the melt and about −2 GPa in the second half of cooling. A coupling five times stiffer keeps it within about 0.7 GPa and, in two cells, gives a similar volume and coordination. Unless stated otherwise, values below are means over four cells.

**The imposed pressure**

The cells held at fluorite density have static pressures between 6.9 and 12.9 GPa, with a mean of 10 GPa and a standard error of 1.3 GPa. With four cells, the sign and the order of magnitude are firmer than the figure itself: four other random starts give 5 to 12 GPa with a mean near 8 GPa, and two cells quenched three times more slowly give 5 and 7.5 GPa. The largest force component left on any atom in the four-cell sets is 0.002 eV/Å. The manuscript's relaxation criterion would pass these cells.

For the first cell the expression above gives 12.90 GPa. An independent lattice sum, differentiated numerically with respect to volume, gives 13.01 GPa. After further relaxation, the difference between energies re-minimized at slightly smaller and larger volumes gives 12.90 GPa, as the argument about vanishing forces requires.

On release the volume grows from 33.23 to 36.11 Å³ per MO₂, and the energy falls by 0.67 − 0.59 = 0.08 eV per MO₂. This is about the work expected if the pressure falls linearly to zero. With 1 eV/Å³ = 160.2 GPa, 10.07 GPa is 0.0629 eV/Å³, and

½ × 0.0629 × (36.11 − 33.23) ≈ 0.09 eV.

Could the authors have predicted the pressure from an elastic constant? Start from a zero-pressure state with volume V₀ and Coulomb energy U_C0, where U_R0 = |U_C0|/n. Scale every distance by x = L/L₀ without letting the atoms rearrange. Then U_C = −|U_C0|/x and nU_R = |U_C0|/xⁿ, while V = V₀x³. Substitution gives

P = (|U_C0|/3V₀)[x^−(n+3) − x⁻⁴].

The bulk modulus is B = −V dP/dV = −(x/3) dP/dx. At x = 1 the derivative of the bracket is −(n+3) + 4 = −(n−1), so

B = (n−1)|U_C0|/(9V₀).

In fluorite, symmetry keeps the atoms on their sites under uniform compression, and this is the full static modulus. With |U_C0| = 47.3 eV per MO₂,

B = 8 × 47.3/(9 × 33.23) = 1.265 eV/Å³ ≈ 203 GPa,

which agrees with the curvature of independently computed energies, also 203 GPa.

In the glass the atoms can rearrange. Scaling the released cells back to fluorite density would produce 19 GPa, about twice the pressure found in the cells quenched there. Both sets have the same volume and the same forces, so the difference lies in the internal positions. For small strains its direction follows from a bound. The minimized energy cannot exceed the energy of the scaled arrangement, and the two curves touch at V₀ with zero slope. The minimized curve therefore has the smaller or equal curvature, and the relaxed modulus cannot exceed the scaled one. The compression here is 8% in volume and changes the bonding as well, so the bound gives the tendency and not the factor of two.

**The altered coordination**

Count the O atoms within 3.0 Å of each M atom. The average is 7.5 in the cells at fluorite density, 7.1 after release, and 6.3 in the barostatted glasses. The standard deviations between cells are about 0.2, 0.2 and 0.3.

Part of this is a matter of counting, because compression carries atoms across a fixed cutoff even when the network is unchanged. A cutoff that scales with L removes that part: uniform scaling then leaves the count as it was. With the cutoff equal to 3.0 Å at fluorite density, the three numbers become 7.5, 7.2 and 6.6. Of the difference of 1.2 between the fixed and barostatted cells, about 0.85 survives. Fixed cutoffs of 2.8 and 3.2 Å give differences of 1.0 and 1.4. The size depends on the definition of a bond, but the sign does not over this range.

Release recovers only about a third of the difference. The network was formed in a hot cell confined to the crystal's volume, and relaxing the volume afterwards, without heating, does not form it anew. A final volume relaxation therefore removes the mean pressure without removing the effect of the density at which the glass was made.

**How pressure reaches the electron levels**

An electron on a site with electrostatic potential φ has energy −eφ. Let φ_M and φ_O be the averages over the two kinds of site. The mean electrostatic offset of the M levels above the O levels is

D = e(φ_O − φ_M).

With N_M metal ions and 2N_M oxygen ions, the Coulomb energy is half the sum of charge times potential:

U_C = ½[N_M qe φ_M − 2N_M(q/2)e φ_O] = −½N_M qD.

Hence D = −2U_C/(N_M q). To bring in the pressure, multiply E = U_C + U_R by n and subtract 3PV = U_C + nU_R. The repulsion drops out, leaving nE − 3PV = (n−1)U_C, and so

D = −2(nE − 3PV)/[(n−1)N_M q].

Between two states the change, with energy and volume v taken per MO₂, is

ΔD = {2/[(n−1)q]} [3Δ(Pv) − nΔE].

Pressure widens the offset; a rise in energy narrows it. For the fixed cells relative to the same cells released, Pv = 0.0629 × 33.23 = 2.09 eV and ΔE = 0.08 eV. The prefactor is 2/(8 × 2.4) = 0.104, so

ΔD = 0.104 × (6.27 − 0.72) ≈ 0.58 eV.

The site potentials themselves give 39.43 − 38.86 = 0.57 eV, which agrees within rounding.

A second case shows why comparison with the crystal can mislead. Relative to fluorite, the fixed cells have ΔE = 0.67 eV, so the bracket is 6.27 − 6.03 = 0.24 eV and ΔD is about 0.02 eV. The mean offset looks untouched by disorder because, at these parameters, compression nearly cancels the effect of the higher energy. In the barostatted glass the pressure term is absent and ΔD = −0.104 × 9 × 0.66 ≈ −0.62 eV. A study that compared the crystal with the compressed glass would miss this change.

**The band edges**

The offset is one ingredient of the edges; hopping and local variation are others. To combine them, place one s orbital on each M and three p orbitals on each O. Site energies include −eφ/κ, where κ = 4 stands for electronic screening, and the bare M level is set so that the mean M–O separation is 8 eV in the crystal. The s–p hopping is 2.0 eV at 2.2 Å. The p–p hoppings are 0.6 eV (σ) and −0.1 eV (π) at 2.6 Å. All fall as r⁻³ and are switched off smoothly between 3 and 4 Å.

Levels in two separate periodic cells have no common zero. I therefore measure each edge from the mean O site level of its own cell. Another reference could change the individual shifts, but not the gap.

For the four fixed cells, each compared with itself after release, the mean shifts and their standard errors are

valence edge: +0.13 ± 0.04 eV
conduction edge: +0.13 ± 0.02 eV
gap: +0.01 ± 0.04 eV.

Relative to the mean O level both edges move up together, and the gap, on average, does not change within the error. In single cells its change runs from −0.08 to +0.09 eV. A common shift of this kind depends on the reference level, so it does not by itself establish a change in the band offset to a semiconductor or a metal; that needs a calculation of the interface. Nor does an unchanged gap rule such a change out, since the offsets depend on the edges separately.

Against the barostatted glasses the pattern differs. The valence edge of the fixed cells is higher by 0.20 ± 0.05 eV, the conduction edge by 0.02 ± 0.03 eV, and the gap is smaller by 0.18 ± 0.07 eV. With four cells on each side, the gap difference is an indication and not a firm value. The answer to "how far does crystalline density shift the gap?" thus depends on which pressure-relaxed glass is the reference.

A deformation potential would not replace these calculations. For a normalized, nondegenerate state ψ of energy ε_ψ,

dε_ψ/dlnL = ⟨ψ|dH/dlnL|ψ⟩ + ε_ψ d⟨ψ|ψ⟩/dlnL = ⟨ψ|dH/dlnL|ψ⟩,

because the norm is constant. This gives the response to uniform scaling, and division by 3 converts it to a derivative with respect to lnV. In one barostatted cell the gap derivative is −2.6 eV: uniform compression opens the gap. Scaling the released cells to fluorite density likewise raises their mean gap by 0.18 eV. The actual fixed cells show a rise of 0.01 eV, so the different internal positions offset nearly all of the uniform contribution.

The sign of the mean change also varies with screening, although the standard error, 0.04 eV at κ = 4, is not small beside the values themselves. With the crystal's site separation kept at 8 eV, the mean gap change between released and fixed cells is +0.08 eV for κ = 2.5, +0.01 eV for κ = 4 and −0.05 eV for κ = 8. Weaker screening gives more weight to the offset, which pressure widens. I would not accept a general statement that crystalline density opens or closes the gap.

On localization the data say less. If p_i is the weight of a state on atom i, the participation number 1/Σp_i² counts the atoms it occupies. At the valence edge it is 6.7 in the fixed cells, 7.3 after release and 8.6 in the barostatted cells, with standard deviations of 1.6 to 3.3. No change is resolved. At the conduction edge it is about 24 in all three. Cells about 9 to 10 Å wide cannot show whether such states decay at larger distances.

**Is fixed volume itself to blame?**

Suppose cells are quenched at a fixed volume V and then released, and let R(V) be their mean volume afterwards. The procedure is balanced where R(V*) = V*. Two densities suffice for an estimate. Cells quenched at 33.23 Å³ per MO₂ relax to 36.11, a growth of 2.88. Three further cells quenched at 41.40, the mean volume of the barostatted glasses, relax to 40.10, a growth of −1.30. If the growth varies linearly between these points, it vanishes at

V* = 33.23 + (41.40 − 33.23) × 2.88/(2.88 + 1.30) = 38.86 Å³.

Four fresh cells quenched at this fixed volume have a mean static pressure of −0.8 GPa, with a standard deviation of 0.9 GPa, against 10 GPa at fluorite density. Their coordination is 6.5. In this model, a fixed volume suited to the glass and its preparation thus removes most of the mean pressure. It does not guarantee a small pressure in every cell: these four run from −1.9 to +0.2 GPa, and four cells are too few to bound the scatter, so the stress of each cell still has to be checked. The fault in the manuscript is the value at which the volume was fixed.

The three cells at 41.40 Å³ show the opposite limit. Their pressures are −0.9, −1.5 and −5.2 GPa: too low a density puts the glass under tension. A crystal polymorph more open than the glass would be expected to do the same, so "crystalline density" does not by itself imply compression.

There is also no single relaxed density to aim for. The released and the barostatted glasses both have zero static pressure under the same forces, yet their volumes are 36.1 and 41.4 Å³ per MO₂, with standard deviations of 0.4 and 2.0 Å³. The difference comes from the volume allowed to the melt and during cooling. A melt held for only 0.5 ps need not reach a steady volume at zero pressure, so 41.4 Å³ belongs to this schedule and barostat coupling and is not a property of the forces alone. A statement that a glass is "pressure-relaxed" needs its quench history beside it.

**Relation to real hafnia**

Taking 210 u per MO₂, the model fluorite has a density of 10.5 g/cm³, and the released, balanced and barostatted glasses have about 9.7, 9.0 and 8.4 g/cm³. Amorphous hafnia films have densities of very roughly 9 to 10 g/cm³, depending on growth. Real hafnia breaks one assumption directly: its stable crystal at room temperature is monoclinic, with a volume per formula unit roughly 5% larger than that of the cubic form. Interpolating linearly between the model's fixed-volume results of 10 GPa at 33.2 Å³ and −0.8 GPa at 38.9 Å³, a 5% larger volume would lower the imposed pressure to about 7 GPa. The curve is convex, so this is high: a parabola that also passes through −2.5 GPa at 41.4 Å³ gives about 6 GPa, and three cells quenched directly at that volume give about 5 GPa. A range of 5 to 7 GPa is what the model supports. The choice of polymorph matters, but this one would not cure the problem in the model. A film is also free to expand normal to its surface, so it cannot sustain a uniform hydrostatic pressure of this kind after growth. The picosecond quench is far faster than any film growth, and the spread of 36 to 41 Å³ between preparations shows that history can matter as much as the choice of crystal. The gaps of 6.7 to 6.9 eV follow from the chosen site separation and do not predict hafnia's gap; M d orbitals, charge transfer that responds to the potential, and many-electron corrections are left out.

Some smaller pressures set the meaning of "zero". Classical motion at 300 K adds about 0.4 GPa in one barostatted cell, and an Einstein estimate, in which each atom vibrates independently, gives about 1.5 GPa for zero-point motion, which is best read as an upper estimate. Both are well below 10 GPa but comparable with the residue in the balanced cells. The cubic shape is a further constraint: in the first fixed cell the pressures along the three axes are 13.6, 14.9 and 10.6 GPa. Releasing the volume alone removes their mean and need not remove their differences.

**What the manuscript needs**

The claim that its band edges show disorder alone is not supported. The authors should report the full stress of each cell and repeat the quench with the pressure controlled while the network forms, or at a fixed volume shown to leave little mean pressure. Relaxing the finished cells is a useful test of the stress but not a substitute for that repetition. Edge shifts should be given with their reference level and with the scatter between independent cells. If the subject is a glass deliberately held under pressure, the present cells may serve, provided that the pressure is stated. The model values quoted here are in the numerical output below or follow from it, except the sensitivity figures for melt mobility, barostat lag, other starts, slower quenches and the direct quench at 5% larger volume, which it does not list.

Computed results

```
Charge q: 2.4 e; repulsion power: 9; strength: 1 eV
Repulsion lengths M-O, O-O: 2.05, 2.1 angstrom
Atoms per glass: 72; samples per preparation: 4; probes: 3
Melt, final dynamics temperatures: 4000, 300 K
Melt, cooling times (16 u sampling mass): 0.500, 1.125 ps
Crystal M-O site separation: 8.0 eV; screening: 4.0
Hopping sp at 2.2 A; pp sigma, pi at 2.6 A: 2.0, 0.6, -0.1 eV
Fluorite lattice constant: 5.103 angstrom
Fluorite volume per MO2: 33.23 angstrom^3
Fluorite density for 210 u per MO2: 10.50 g/cm3
Fluorite bulk modulus, formula and energy: 202.7, 203.0 GPa
Fluorite site offset, Ewald and direct: 39.406, 39.401 eV
Fluorite model gap (supercell Gamma): 6.612 eV
Kicked fluorite energy change per MO2: 0.0000 eV
Kicked fluorite volume per MO2: 33.23 angstrom^3
Probe volume per MO2, quenched and released: 41.40, 40.10 angstrom^3
Probe pressures by sample: -5.18  -1.50  -0.92 GPa; mean -2.53 GPa
Balanced fixed volume per MO2: 38.86 angstrom^3
Column order: fixed crystal density, released, barostatted, balanced control
Volume per MO2 (angstrom^3): 33.23  36.11  41.40  38.86; sample SD 0.00  0.43  1.98  0.00
Static pressure (GPa): 10.07  -0.00  -0.00  -0.80; sample SD 2.63  0.00  0.00  0.90
Energy above fluorite per MO2 (eV): 0.67  0.59  0.66  0.56; sample SD 0.04  0.04  0.09  0.02
M-O coordination within 3.0 A: 7.49  7.07  6.29  6.46; sample SD 0.17  0.18  0.29  0.07
Unscreened site offset (eV): 39.43  38.86  38.79  38.82; sample SD 0.16  0.03  0.08  0.06
Valence edge from mean O level (eV): 1.44  1.32  1.24  1.26; sample SD 0.08  0.01  0.05  0.03
Conduction edge from mean O level (eV): 8.17  8.04  8.15  8.08; sample SD 0.05  0.02  0.05  0.03
Gap (eV): 6.73  6.72  6.90  6.81; sample SD 0.09  0.02  0.09  0.05
Valence-edge participation (atoms): 6.68  7.31  8.59  6.93; sample SD 1.56  1.77  3.31  1.64
Conduction-edge participation (atoms): 23.92  23.70  24.20  24.25; sample SD 0.41  0.61  0.51  0.34
Density relative to fluorite: 1.000  0.920  0.803  0.855
Coordination within 2.8 A: 7.12  6.81  6.15  6.26
Coordination within 3.2 A: 8.02  7.48  6.59  6.82
Coordination with cell-scaled cutoff: 7.49  7.23  6.64  6.76
Fixed-cell pressures by sample: 12.90  6.88  9.10  11.38 GPa
Control pressures by sample: -0.89  0.24  -1.94  -0.62 GPa
Fixed minus released gap by sample: -0.030  -0.081  0.053  0.087 eV
Fixed minus released mean valence, conduction edge, gap: 0.125  0.133  0.007 eV
Standard errors of those three shifts: 0.039  0.016  0.038 eV
Fixed minus barostatted valence, conduction edge, gap: 0.200  0.024  -0.176 eV
Standard errors of those three differences: 0.045  0.034  0.067 eV
Affine compression of released cells, mean pressure: 19.19 GPa
Affine compression of released cells, mean gap shift: 0.178 eV
Affine gap derivative per ln V, one barostatted cell: -2.586 eV
Fixed sample 1 pressure, virial and energy: 12.90, 13.01 GPa
Further relaxed sample 1, virial and envelope: 12.90, 12.90 GPa
Sample 1 offset, potentials and E-P relation: 39.634, 39.634 eV
Fixed sample 1 pressure along x, y, z: 13.56  14.90  10.57 GPa
Classical thermal pressure at 300 K, one relaxed cell: 0.36 GPa
Zero-point pressure, Einstein upper estimate: 1.51 GPa
Mean released-to-fixed gap shift at screening 4, 2.5, 8: 0.007  0.083  -0.045 eV
Largest residual force component: 0.0020 eV/angstrom
```
